# Cost of the full CI sigma vector: Knowles-Handy and Olsen schemes

An aluminium atom has a neon-like core and three valence electrons, two mostly in 3s and one in 3p. One determinant misses part of the valence wavefunction (its weight is 0.9271 in the example below), and the exact answer within a chosen set of orbitals is the lowest eigenvector of the Hamiltonian in the space of all determinants that place a fixed number of electrons of each spin in those orbitals. This is full configuration interaction. For three electrons in 13 orbitals, two of one spin and one of the other, the space has 1014 determinants. For sixteen electrons in sixteen orbitals, eight of each spin, it has 165636900, and whether the calculation can be done depends on the cost of applying the Hamiltonian to one vector.

## Conventions

There are \(n\) real orthonormal spatial orbitals \(\phi_p\), with \(N_\alpha\) and \(N_\beta\) electrons of each spin and \(V_\sigma=n-N_\sigma\) empty orbitals per spin. The integrals are energies in joules:
\[
h^0_{pq}=\int\phi_p\Big(-\frac{\hbar^2}{2m_e}\nabla^2-\frac{Ze^2}{4\pi\varepsilon_0 r}\Big)\phi_q\,d^3r,
\]
\[
(pq|rs)=\frac{e^2}{4\pi\varepsilon_0}\iint\frac{\phi_p(\mathbf r_1)\phi_q(\mathbf r_1)\,\phi_r(\mathbf r_2)\phi_s(\mathbf r_2)}{|\mathbf r_1-\mathbf r_2|}\,d^3r_1\,d^3r_2 .
\]
Relabelling the two integration variables gives \((pq|rs)=(rs|pq)\), and real orbitals give \((pq|rs)=(qp|rs)=(pq|sr)\). The Hamiltonian is
\[
H=\sum_{pq}\sum_\sigma h_{pq}\,a^\dagger_{p\sigma}a_{q\sigma}+\tfrac12\sum_{pqrs}\sum_{\sigma\tau}(pq|rs)\,a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}.
\]
Without a core, \(h=h^0\). With core orbitals \(i\) kept doubly occupied, the two-electron terms that carry one core pair act as one-electron terms. Setting \(r=s=i\) gives \(a^\dagger_{i\tau}a_{i\tau}=1\) for two spins, hence \(2(pq|ii)\). Setting \(q=r=i\) with equal spins gives \(a^\dagger_p a^\dagger_i a_s a_i=-a^\dagger_p a^\dagger_i a_i a_s=-a^\dagger_p a_s\), hence \(-(pi|is)\). Each case has a twin under \(pq\leftrightarrow rs\), which cancels the factor \(\tfrac12\). So \(h_{pq}=h^0_{pq}+\sum_i[2(pq|ii)-(pi|iq)]\). The core itself adds the constant \(E_{\rm core}=\sum_i(h^0_{ii}+h_{ii})\), in which the kinetic and nuclear terms count twice, once per spin, and the core repulsion once.

A string is the set of occupied orbitals of one spin, and there are \(n_\sigma=\binom{n}{N_\sigma}\) of them. A determinant \(|I\rangle=|I_\alpha I_\beta\rangle\) is the product of the \(\alpha\) creators in ascending order, then the \(\beta\) creators in ascending order, acting on the vacuum. There are \(N_{\rm det}=n_\alpha n_\beta\) determinants, and the coefficients form a matrix \(c(I_\alpha,I_\beta)\). Work is counted in multiply-adds.

## What goes wrong with the matrix

Diagonalizing \(H\) in full costs of order \(N_{\rm det}^3\). Lanczos and Davidson iterations avoid this, because they need \(H\) only through its diagonal, which Davidson uses as a preconditioner, and through the sigma vector \(\sigma_I=\sum_J\langle I|H|J\rangle c_J\). The naive scheme computes the elements \(\langle I|H|J\rangle\), stores them, and multiplies.

Since \(H\) moves at most two electrons and conserves each spin count, a row has, for integrals without symmetry, these nonzero elements: the diagonal; \(N_\sigma V_\sigma\) single replacements per spin; \(\binom{N_\sigma}{2}\binom{V_\sigma}{2}\) same-spin doubles; and \(N_\alpha V_\alpha N_\beta V_\beta\) opposite-spin doubles. With
\[
S_\sigma=1+N_\sigma V_\sigma+\binom{N_\sigma}{2}\binom{V_\sigma}{2},
\]
the row count is
\[
Z=S_\alpha+S_\beta-1+N_\alpha V_\alpha N_\beta V_\beta ,
\]
where the \(-1\) removes the second copy of the diagonal. For sixteen electrons in sixteen orbitals \(Z=5793\). The vector \(c\) takes 1.33 GB at 8 bytes per number, so the matrix takes \(5793\times1.33\ \text{GB}\), more than seven thousand gigabytes, before any addresses are stored.

Recomputing each element when needed removes the storage. It then attaches to every single multiply-add the work of finding \(J\), its address, its sign and its integrals, which is many integer operations and a scattered memory access. The design problem is to obtain signs and addresses from tables that are small compared with \(c\), and to leave an inner loop of plain arithmetic.

## Rewriting the two-electron term as a product

Define \(E^\sigma_{pq}=a^\dagger_{p\sigma}a_{q\sigma}\) and \(E_{pq}=E^\alpha_{pq}+E^\beta_{pq}\). Two annihilators anticommute, so \(a_{s\tau}a_{q\sigma}=-a_{q\sigma}a_{s\tau}\), and \(a^\dagger_{r\tau}a_{q\sigma}=\delta_{qr}\delta_{\sigma\tau}-a_{q\sigma}a^\dagger_{r\tau}\). Therefore
\[
a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}
=-a^\dagger_{p\sigma}\big(\delta_{qr}\delta_{\sigma\tau}-a_{q\sigma}a^\dagger_{r\tau}\big)a_{s\tau}
=E^\sigma_{pq}E^\tau_{rs}-\delta_{qr}\delta_{\sigma\tau}E^\sigma_{ps}.
\]
Summing over both spins gives \(E_{pq}E_{rs}-\delta_{qr}E_{ps}\). The second piece contributes \(-\tfrac12\sum_{pqs}(pq|qs)E_{ps}\), which becomes \(-\tfrac12\sum_{pq}\sum_r(pr|rq)E_{pq}\) on renaming \(q\to r\) and \(s\to q\). Hence
\[
H=\sum_{pq}k_{pq}E_{pq}+\tfrac12\sum_{pqrs}(pq|rs)E_{pq}E_{rs},\qquad k_{pq}=h_{pq}-\tfrac12\sum_r(pr|rq).
\]
The sum over \(r\) runs over all \(n\) active orbitals, occupied or not. The shift from \(h\) to \(k\) removes a self-interaction that the product form introduces. With one electron, \(E_{pq}E_{rs}=\delta_{qr}E_{ps}\), because the only electron is in \(r\) after the first step and must be taken from \(q\) in the second. The product term then equals \(+\tfrac12\sum(pr|rq)E_{pq}\), the shift cancels it, and \(H=\sum h_{pq}E_{pq}\) remains, as it must. Using \(h\) in place of \(k\) would leave the spurious term \(+\tfrac12\sum(pr|rq)E_{pq}\) in this limit.

## The resolution of the identity

The operator \(E_{rs}\) moves one electron without changing its spin, so \(E_{rs}|J\rangle\) has the same \(N_\alpha\) and \(N_\beta\) and lies in the same \(n\) orbitals. The determinants are an orthonormal basis of exactly that space, so \(1=\sum_K|K\rangle\langle K|\) may be placed between the two factors with no approximation:
\[
\sigma_I=\sum_{pq}\sum_K\langle I|E_{pq}|K\rangle\,k_{pq}c_K+\tfrac12\sum_{pq}\sum_K\langle I|E_{pq}|K\rangle\sum_{rs}(pq|rs)\sum_J\langle K|E_{rs}|J\rangle c_J .
\]
In the first term the summation index has only been named \(K\). Both terms now begin with the same factor, and evaluating the sums from the right gives the Knowles-Handy scheme:
\[
D^K_{rs}=\sum_J\langle K|E_{rs}|J\rangle c_J,
\]
\[
G^K_{pq}=k_{pq}c_K+\tfrac12\sum_{rs}(pq|rs)D^K_{rs},
\]
\[
\sigma_I=\sum_{K}\sum_{pq}\langle I|E_{pq}|K\rangle G^K_{pq}.
\]
No two-electron coupling coefficient \(\langle I|E_{pq}E_{rs}|J\rangle\) is ever formed. The middle step has no signs and no addresses: it multiplies the \(N_{\rm det}\times n^2\) matrix \(D\) by the \(n^2\times n^2\) matrix of integrals, at a cost of \(N_{\rm det}n^4\).

## Signs and addresses from strings

The outer steps need \(\langle K|E_{pq}|J\rangle\). Write \(|J\rangle=A^\dagger B^\dagger|0\rangle\), with \(A^\dagger\) and \(B^\dagger\) the \(\alpha\) and \(\beta\) products. Each of the two operators in \(E^\beta_{pq}\) anticommutes with each \(\alpha\) creator, so moving the pair through \(A^\dagger\) gives \((-1)^{2N_\alpha}=1\). The operator \(E^\alpha_{pq}\) acts on \(A^\dagger\) alone, since \(a_{q\alpha}\), once moved past \(A^\dagger\), finds no \(\alpha\) electron in \(B^\dagger|0\rangle\) and gives zero. Thus
\[
\langle K|E_{pq}|J\rangle=\langle K_\alpha|E^\alpha_{pq}|J_\alpha\rangle\,\delta_{K_\beta J_\beta}+\delta_{K_\alpha J_\alpha}\langle K_\beta|E^\beta_{pq}|J_\beta\rangle .
\]
For one spin, the element is nonzero only if \(J\) contains \(q\), \(K\) contains \(p\), and the remainders agree, \(R=J\setminus q=K\setminus p\). Reaching the creator of \(q\) takes one exchange for each member of \(R\) below \(q\). Moving the new creator of \(p\) to its ascending place takes one for each member of \(R\) below \(p\). Members below both are counted twice and drop out. Neither \(p\) nor \(q\) is in \(R\), so
\[
\langle K|E^\sigma_{pq}|J\rangle=(-1)^{m},\qquad m=\text{number of occupied orbitals strictly between } p \text{ and } q .
\]
For a given \(K\), \(p\) is any of \(N_\sigma\) occupied orbitals and \(q\) is one of \(V_\sigma\) empty ones or \(p\) itself. Each string has
\[
L_\sigma=N_\sigma(V_\sigma+1)
\]
links \((p,q,J,\pm1)\). The tables hold \(n_\sigma L_\sigma\) entries. When \(n_\alpha=n_\beta\) this is \(L_\sigma\sqrt{N_{\rm det}}\), where \(L_\sigma\) also grows with \(n\). The tables are small compared with \(c\) once each string list is much longer than the \(L_\sigma\) of the other spin. An \(\alpha\) link adds a whole row of \(c\) with one sign, and a \(\beta\) link a whole column. Forming \(D\) costs \(N_{\rm det}(L_\alpha+L_\beta)\), and forming \(\sigma\) from \(G\) costs the same.

## Packing the pairs

The count \(N_{\rm det}n^4\) holds for the scheme as just written, and it overstates the work for real orbitals by a factor that tends to four for large \(n\). Define \(\hat E_{pq}=E_{pq}+E_{qp}\) for \(p>q\) and \(\hat E_{pp}=E_{pp}\), and label the \(M=n(n+1)/2\) pairs \(p\ge q\) by \(P\). For any symmetric \(x_{pq}\), grouping the terms \(pq\) and \(qp\) gives \(\sum_{pq}x_{pq}E_{pq}=\sum_Px_P\hat E_P\). The integrals are symmetric in each pair. So is \(k\), because \((pr|rq)=(rq|pr)=(qr|rp)\). With \(V_{PQ}=(pq|rs)\),
\[
H=\sum_Pk_P\hat E_P+\tfrac12\sum_{PQ}V_{PQ}\hat E_P\hat E_Q ,
\]
and the three steps hold with \(\hat E_P\) in place of \(E_{pq}\). The diagonal pair must not be doubled. The same link table serves: for \(p\ne q\), a string \(K\) with only \(p\) occupied is reached by \(E_{pq}\), one with only \(q\) occupied by \(E_{qp}\), and never by both, so each link is filed under its unordered pair. The total is
\[
W_{\rm KH}=N_{\rm det}\big[M^2+M+2(L_\alpha+L_\beta)\big],\qquad M^2=\tfrac14n^4+\tfrac12n^3+\tfrac14n^2,
\]
where the term \(M\) is \(k_Pc_K\). Complex orbitals that cannot be rotated among themselves into real ones, as is usual in a magnetic field, lose the symmetry \(p\leftrightarrow q\), and the full \(n^4\) returns.

The array \(D\) holds \(N_{\rm det}M\) numbers, 180 GB for the sixteen-orbital case. The middle step treats each \(K\) separately, so one takes a batch of \(K\), builds its \(D\), multiplies, and adds its contributions into \(\sigma\) before the next batch. Only the batch is stored.

## Why needed intermediates may not be dropped

Multiply the packed last step by \(c_I\) and sum. Since \(E_{pq}^\dagger=E_{qp}\), \(\hat E_P\) is a real symmetric matrix, so \(\sum_Ic_I\langle I|\hat E_P|K\rangle=D^K_P\), and
\[
c\cdot\sigma=\sum_Pk_P\langle c|\hat E_P|c\rangle+\sum_K\epsilon_K,\qquad \epsilon_K=\tfrac12\sum_{PQ}D^K_PV_{PQ}D^K_Q .
\]
Define \(\rho_K(\mathbf r)=\sum_PD^K_P\,\phi_p\phi_q\). Inserting the definition of \(V\),
\[
\epsilon_K=\frac12\frac{e^2}{4\pi\varepsilon_0}\iint\frac{\rho_K(\mathbf r_1)\rho_K(\mathbf r_2)}{|\mathbf r_1-\mathbf r_2|}d^3r_1d^3r_2=\frac12\int\varrho\,\Phi\,d^3r,
\]
with charge density \(\varrho=-e\rho_K\) and its potential \(\Phi\). Poisson's equation \(\varrho=-\varepsilon_0\nabla^2\Phi\) and an integration by parts, whose surface term vanishes for a localized charge, give \(\epsilon_K=\tfrac12\varepsilon_0\int|\nabla\Phi|^2d^3r\ge0\). Each intermediate carries the electrostatic self-energy of a transition density. Omitting a set of \(K\) on which \(c\) vanishes leaves the \(k\) term unchanged, since \(k_Pc_K=0\) there, and lowers the energy by the sum of their \(\epsilon_K\). (A \(K\) with \(c_K\neq0\) also carries the term \(c_K\sum_Pk_PD^K_P\), which may have either sign.) The operator that results is no longer \(H\), so the variational bound is lost, and the fault looks like an improvement.

Two truncations are tempting. In a truncated CI, such as singles and doubles, \(E_{rs}\) takes a double to a triple, and \(E_{pq}\) brings it back to a double. With the factors applied in this order, the intermediate set must be larger than the variational space, and the cost follows the larger set. This is why the factorization suits full CI and complete active spaces, which are closed under \(E_{rs}\).

The second concerns point-group symmetry. Take a group such as \(D_{2h}\), of order \(g\), whose irreducible representations are one-dimensional and their own inverses, and let \(c\) belong to \(\Gamma_0\). The operator \(\hat E_Q\) multiplies the symmetry of a determinant by \(\Gamma_Q=\Gamma_r\otimes\Gamma_s\), so \(D^K_Q\) vanishes unless \(\Gamma_K=\Gamma_Q\otimes\Gamma_0\). The intermediates cover every \(\Gamma_Q\otimes\Gamma_0\) that the orbital pairs supply, which can be all the irreducible representations, even though \(c\) and \(\sigma\) occupy one. Symmetry helps in another way: \(V_{PQ}=0\) unless \(\Gamma_P=\Gamma_Q\), because the Coulomb kernel is invariant. With \(M_\Gamma\) pairs of symmetry \(\Gamma\), the dense step costs
\[
\sum_\Gamma N_{\rm det}(\Gamma\otimes\Gamma_0)\,M_\Gamma^2 .
\]
For equal blocks this is \(g\,(N_{\rm det}/g)(M/g)^2=N_{\rm det}M^2/g^2\), with \(N_{\rm det}\) counting all symmetries.

## What goes wrong with the dense step

The dense step multiplies every entry of \(D\), zero or not. For \(p\ne q\), the \(\sigma\)-spin part of \(D^K_P\) exists only if exactly one of \(p,q\) is occupied in \(K_\sigma\). The fraction of such strings is
\[
f_\sigma=\frac{2\binom{n-2}{N_\sigma-1}}{\binom{n}{N_\sigma}}=\frac{2N_\sigma V_\sigma}{n(n-1)}=\frac{N_\sigma V_\sigma}{\binom n2}.
\]
All combinations of \(\alpha\) and \(\beta\) strings occur, so the two conditions are independent, and the entry vanishes with probability \((1-f_\alpha)(1-f_\beta)\). A diagonal pair vanishes when \(p\) is empty in both strings, with probability \(V_\alpha V_\beta/n^2\). For a generic \(c\) the mean number of nonzero entries per \(K\) is
\[
\bar d=\binom n2\big[1-(1-f_\alpha)(1-f_\beta)\big]+n\Big[1-\frac{V_\alpha V_\beta}{n^2}\Big].
\]
The same pattern applies to \(G\): an entry \(G^K_P\) with no link is computed and never used. At half filling and large \(n\), \(f_\sigma\to\tfrac12\) and three quarters of \(D\) is filled. At fixed electron numbers \(\bar d\) grows as \(n\) while \(M\) grows as \(n^2\), so the share of the work spent on zeros tends to one as \(n\) becomes large.

There is a second waste, in the number of paths. A same-spin double \(i,j\to a,b\) is reached by \(E_{ai}E_{bj}\), \(E_{bj}E_{ai}\), \(E_{aj}E_{bi}\) and \(E_{bi}E_{aj}\), four paths for one matrix element. An opposite-spin double is reached twice, with either spin moved first.

The Knowles-Handy scheme gives the exact sigma vector without storing \(H\), provided no needed intermediate is dropped, but its dense step multiplies zeros and reaches the same double replacement by several paths. It remains to remove both wastes by splitting \(H\) by spin, to compare the costs of the two schemes, and to test them on the aluminium atom.
